**Gerischer impedance of a porous mixed-conducting cathode**

For a thick electrode with linear surface exchange, the program tests Z = R_G/√(1 + iωt_G), where t_G = (1 − ε)/(a k) and R_G = [RTA/(4F²c_V)]/√[(1 − ε)D a k/τ]. Here ε is porosity, a the pore surface per electrode volume, k the chemical exchange coefficient, τ the tortuosity factor, c_V the vacancy concentration, A the thermodynamic factor and D the chemical diffusivity. A nonlinear finite-volume model, linearized numerically, is asserted to agree with this law for a 30 µm electrode and with the finite-thickness coth law for a 2 µm electrode, within 0.1 % at the tested frequencies. Further assertions cover the arc peak at ωt_G = √3, the error-function response to a current step, and the independence of the dc resistance from A at fixed vacancy diffusivity and exchange rate. A Bessel-series solution for a rod confirms the one-dimensional reduction at small kr/D, where r is the rod radius, and shows a 7.3 % deviation at kr/D = 1. For the example at 700 °C the output gives R_G = 0.164 Ω cm², t_G = 0.100 s and a penetration depth of 6.07 µm. At −0.2 A/cm² the nonlinear model gives an overpotential of −28.6 mV, against −32.8 mV from the linear law.

## Numerical verification

```python
"""Gerischer impedance of a thick porous mixed-conducting oxygen cathode.

Result under test (electrolyte at x=0, closed end at x=L):
  Z = R_G*coth((L/l)*s)/s,  s = sqrt(1 + i*omega*t_G);  thick limit Z = R_G/s
  t_G = (1-eps)/(a*k),  l = sqrt((1-eps)*D/(tort*a*k))
  R_G = R*T*A/(4*F^2*cV) / sqrt((1-eps)*D*a*k/tort),  D = A*DV
eps: porosity; a: pore surface per electrode volume; tort: tortuosity factor;
DV: vacancy diffusivity; k: chemical exchange coefficient; cV: vacancy
concentration in the solid; A: thermodynamic factor; delta: vacancies per
formula unit; g: electronic states per eV and formula unit.
The reference is a nonlinear finite-volume model, linearized numerically.
"""
import numpy as np
from scipy.constants import R, physical_constants, atm, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, j0, j1, jn_zeros

F = physical_constants["Faraday constant"][0]
T = 700.0 + zero_Celsius
eps, tort, a = 0.50, 1.6, 5.0e6
solid = 1.0 - eps
DV, k_ex = 3.0e-10, 1.0e-6
delta0, g0, Vm = 0.03, 1.5, 35.0e-6
L_thick, L_thin = 30e-6, 2e-6
cV = delta0 / Vm


def thermo_factor(g):
    return 3/(3 - delta0) + 4*delta0*F/(g*R*T)


def gerischer_parameters(k, g):
    A = thermo_factor(g)
    D = A*DV
    t = solid/(a*k)
    length = np.sqrt(solid*D/(tort*a*k))
    res = R*T*A/(4*F**2*cV)/np.sqrt(solid*D*a*k/tort)
    return res, t, length


def z_thick(omega, k=k_ex, g=g0):
    res, t, _ = gerischer_parameters(k, g)
    return res/np.sqrt(1 + 1j*omega*t)


def z_finite(omega, L, k=k_ex, g=g0):
    res, t, length = gerischer_parameters(k, g)
    s = np.sqrt(1 + 1j*omega*t)
    return res/(s*np.tanh(L/length*s))


class PorousElectrode:
    """Nonlinear vacancy balance; the unknown is delta in each cell."""

    def __init__(self, L, N=300, k=k_ex, g=g0):
        self.h, self.N, self.k, self.g = L/N, N, k, g
        self.rest = np.full(N, delta0)

    def mu(self, d):
        # chemical potential of neutral oxygen in the oxide, J/mol
        return -R*T*np.log(d/(3 - d)) - 4*d*F/self.g

    def mobility(self, d):
        return solid/tort*(d/Vm)*DV/(R*T)

    def rhs(self, d, current):
        flux = np.zeros(self.N + 1)
        flux[0] = current/(2*F)
        mean = 0.5*(d[1:] + d[:-1])
        flux[1:-1] = -self.mobility(mean)*np.diff(self.mu(d))/self.h
        storage = Vm*np.diff(flux)/(solid*self.h)
        return storage - a*self.k*(d - delta0)/solid

    def voltage(self, d_first, current):
        half_cell = current/(2*F)*self.h/2/self.mobility(d_first)
        return (self.mu(d_first) - self.mu(delta0) + half_cell)/(2*F)

    def jacobian(self, d, current):
        J, step = np.empty((self.N, self.N)), 1e-6
        for n in range(self.N):
            up, down = d.copy(), d.copy()
            up[n] += step
            down[n] -= step
            J[:, n] = (self.rhs(up, current) - self.rhs(down, current))/(2*step)
        return J

    def linearize(self):
        self.J = self.jacobian(self.rest, 0.0)
        self.b = (self.rhs(self.rest, 1.0) - self.rhs(self.rest, -1.0))/2
        e = 1e-6
        self.dv = (self.voltage(delta0 + e, 0) - self.voltage(delta0 - e, 0))/(2*e)
        self.series = self.voltage(delta0, 1.0) - self.voltage(delta0, 0.0)
        return self

    def impedance(self, omega):
        x = np.linalg.solve(1j*omega*np.eye(self.N) - self.J, self.b)
        return self.dv*x[0] + self.series


RG, tG, ell = gerischer_parameters(k_ex, g0)
A0 = thermo_factor(g0)
Dchem = A0*DV
cm2 = 1e4  # ohm m^2 to ohm cm^2

# Thick electrode: numerical linearization against the Gerischer law
thick = PorousElectrode(L_thick).linearize()
scan = np.array([0.0, 0.1, 0.5, 1.0, 3.0, 10.0])/tG
err_thick = max(abs(thick.impedance(w)/z_thick(w) - 1) for w in scan)
assert err_thick < 1e-3

# Thin electrode: coth law holds, the Gerischer law does not
thin = PorousElectrode(L_thin).linearize()
err_thin = max(abs(thin.impedance(w)/z_finite(w, L_thin) - 1) for w in scan)
assert err_thin < 1e-3
R_thin = thin.impedance(0.0).real
assert R_thin > 2*RG


def arc_peak(model):
    fit = minimize_scalar(lambda q: model.impedance(np.exp(q)/tG).imag,
                          bounds=(-2, 3), method="bounded",
                          options={"xatol": 1e-5})
    return np.exp(fit.x), -fit.fun/model.impedance(0.0).real


peak_thick, height_thick = arc_peak(thick)
peak_thin, height_thin = arc_peak(thin)
assert abs(peak_thick/np.sqrt(3) - 1) < 5e-3
assert abs(height_thick*2*np.sqrt(2) - 1) < 1e-3
assert height_thin > 0.47

# At fixed DV and R_ex, A changes the time but not the dc resistance
R_ex = k_ex*cV/A0
g_alt = g0/3
A_alt = thermo_factor(g_alt)
k_alt = A_alt*R_ex/cV
alt = PorousElectrode(L_thick, k=k_alt, g=g_alt).linearize()
R_alt_ratio = alt.impedance(0).real/thick.impedance(0).real
assert abs(R_alt_ratio - 1) < 1e-3
t_alt = gerischer_parameters(k_alt, g_alt)[1]
peak_alt, _ = arc_peak(alt)
t_alt_ratio = peak_thick/peak_alt
assert abs(t_alt_ratio/(t_alt/tG) - 1) < 5e-3 and t_alt_ratio < 0.7

# Current step in the nonlinear time-domain model
times = np.array([0.05, 0.2, 1.0, 3.0])
i_step = -1.0
sol = solve_ivp(lambda t, d: thick.rhs(d, i_step), (0, times[-1]*tG),
                thick.rest, method="BDF", t_eval=times*tG, jac=thick.J,
                rtol=1e-9, atol=1e-11)
assert sol.success
step_num = thick.voltage(sol.y[0], i_step)/(i_step*RG)
assert np.max(abs(step_num/erf(np.sqrt(times)) - 1)) < 2e-3


# Full axisymmetric diffusion in a rod, side exchange, against the 1D law
def rod_admittance(k, radius, omega, terms=300):
    Bi = k*radius/Dchem
    zeros0, zeros1 = jn_zeros(0, terms), jn_zeros(1, terms)
    left = np.concatenate(([0.0], zeros1[:-1]))
    beta = np.array([brentq(lambda z: z*j1(z) - Bi*j0(z), lo, hi, xtol=1e-14)
                     for lo, hi in zip(left, zeros0)])
    weight = 4*Bi**2/(beta**2*(beta**2 + Bi**2))
    assert abs(weight.sum() - 1) < 1e-5
    return Dchem*np.sum(weight*np.sqrt(beta**2/radius**2 + 1j*omega/Dchem))


def rod_1d(k, radius, omega):
    return np.sqrt(Dchem*(2*k/radius + 1j*omega))


radius = 2*solid/a
Biot = k_ex*radius/Dchem
rod_error = max(abs(rod_admittance(k_ex, radius, w)/rod_1d(k_ex, radius, w) - 1)
                for w in scan)
k_fast = Dchem/radius
rod_fast = abs(rod_admittance(k_fast, radius, 0)/rod_1d(k_fast, radius, 0) - 1)
assert rod_error < 1e-3 and rod_fast > 0.03

# Steady state at a working current, by Newton iteration
i_work = -2000.0
d = thick.rest.copy()
for _ in range(30):
    change = np.linalg.solve(thick.jacobian(d, i_work), -thick.rhs(d, i_work))
    d = d + change
    if np.max(abs(change)) < 1e-11:
        break
assert np.max(abs(change)) < 1e-9 and np.all((d > 0) & (d < 3))
eta_work = thick.voltage(d[0], i_work)

# Sizes of neglected effects; rough typical inputs
pore_radius, D_gas, M_O2 = 0.1e-6, 1.5e-4, 0.032
sigma_e, C_dl, x_O2 = 3.0e4, 1.0, 0.21
D_kn = 2/3*pore_radius*np.sqrt(8*R*T/(np.pi*M_O2))
D_pore = eps/tort/(1/D_kn + 1/D_gas)
c_O2 = x_O2*atm/(R*T)
R_gas = R*T/(4*F)**2*L_thick/(D_pore*c_O2)
R_el = L_thick/(sigma_e*solid/tort)
f_limit = np.sqrt((ell/radius)**4 - 1)/(2*np.pi*tG)
z_limit = abs(z_thick(2*np.pi*f_limit))
dl_share = 2*np.pi*f_limit*C_dl*z_limit
end_effect = z_finite(0.0, L_thick).real/RG - 1

print(f"Temperature: {T:.2f} K; RT/F = {1e3*R*T/F:.2f} mV")
print(f"Porosity {eps:.2f}; tortuosity factor {tort:.1f}; area {a*1e-6:.1f} 1/um")
print(f"Thickness: {L_thick*1e6:.0f} um; skeleton radius 2(1-eps)/a: {radius*1e6:.2f} um")
print(f"Vacancies per formula unit: {delta0:.3f}; molar volume {Vm*1e6:.1f} cm3/mol")
print(f"Density of states g: {g0:.1f} per eV and formula unit")
print(f"Vacancy concentration cV: {cV:.1f} mol/m3")
print(f"Vacancy diffusivity DV: {DV*1e4:.2e} cm2/s")
print(f"Exchange coefficient k: {k_ex*100:.2e} cm/s")
print(f"Thermodynamic factor A: {A0:.4f}")
print(f"Chemical diffusivity D: {Dchem*1e4:.3e} cm2/s")
print(f"Exchange rate R_ex: {R_ex:.3e} mol/(m2 s)")
print(f"Penetration depth l: {ell*1e6:.3f} um; L/l = {L_thick/ell:.3f}")
print(f"Gerischer time t_G: {tG:.4f} s")
print(f"Gerischer resistance R_G: {RG:.4e} ohm m2 = {RG*cm2:.4f} ohm cm2")
print(f"Capacitance t_G/R_G: {tG/RG/cm2:.4f} F/cm2")
print(f"Arc peak frequency sqrt(3)/(2 pi t_G): {np.sqrt(3)/(2*np.pi*tG):.3f} Hz")
print("Spectrum: f in Hz, Re Z and -Im Z in ohm cm2, phase in degrees")
for f in (0.1, 1.0, 10.0, 100.0):
    z = z_thick(2*np.pi*f)*cm2
    print(f"  law   f={f:6.1f}  {z.real:.5f}  {-z.imag:.5f}  {np.degrees(np.angle(z)):.2f}")
for f in (0.1, 1.0, 10.0):
    z = thick.impedance(2*np.pi*f)*cm2
    print(f"  model f={f:6.1f}  {z.real:.5f}  {-z.imag:.5f}  {np.degrees(np.angle(z)):.2f}")
print(f"Largest relative error, thick electrode: {err_thick:.1e}")
print(f"Largest relative error, coth law at {L_thin*1e6:.0f} um: {err_thin:.1e}")
print(f"Model arc peak, thick: omega t_G = {peak_thick:.4f}, height/R(0) = {height_thick:.4f}")
print(f"Model arc peak, thin: omega t_G = {peak_thin:.4f}, height/R(0) = {height_thin:.4f}")
print(f"Thin electrode dc resistance: {R_thin*cm2:.4f} ohm cm2")
print(f"Changed A = {A_alt:.4f} (g = {g_alt:.1f}), same DV and R_ex:")
print(f"  dc resistance ratio {R_alt_ratio:.5f}; time ratio {t_alt_ratio:.4f}")
print("Current step: t/t_G, model eta/(i R_G), erf law")
for t, v in zip(times, step_num):
    print(f"  {t:.2f}  {v:.5f}  {erf(np.sqrt(t)):.5f}")
print(f"Rod: k r/D = {Biot:.2e}, error of 1D law {rod_error:.1e}")
print(f"Rod: k r/D = {k_fast*radius/Dchem:.1f}, error of 1D law {100*rod_fast:.2f} %")
print(f"Finite-thickness correction at dc: {100*end_effect:.4f} %")
print(f"Gas inputs: pore radius {pore_radius*1e6:.1f} um, D {D_gas*1e4:.1f} cm2/s, O2 share {x_O2:.2f}")
print(f"Pore-gas resistance, upper estimate: {R_gas*cm2:.2e} ohm cm2 = {100*R_gas/RG:.3f} % of R_G")
print(f"Electronic conductivity of solid: {sigma_e/100:.0f} S/cm")
print(f"Electronic resistance: {R_el*cm2:.2e} ohm cm2 = {100*R_el/RG:.4f} % of R_G")
print(f"Depth equals skeleton radius at {f_limit:.0f} Hz; |Z| = {z_limit*cm2:.5f} ohm cm2")
print(f"Double layer {C_dl*100:.0f} uF/cm2: current share there {100*dl_share:.2f} %")
print(f"At {i_work/1e4:.1f} A/cm2: eta = {eta_work*1e3:.2f} mV, linear law {i_work*RG*1e3:.2f} mV")
print(f"  vacancies per formula unit in first cell: {d[0]:.4f}")

assert end_effect < 1e-3 and R_gas < 0.02*RG and R_el < 0.01*RG
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 973.15 K; RT/F = 83.86 mV
Porosity 0.50; tortuosity factor 1.6; area 5.0 1/um
Thickness: 30 um; skeleton radius 2(1-eps)/a: 0.20 um
Vacancies per formula unit: 0.030; molar volume 35.0 cm3/mol
Density of states g: 1.5 per eV and formula unit
Vacancy concentration cV: 857.1 mol/m3
Vacancy diffusivity DV: 3.00e-06 cm2/s
Exchange coefficient k: 1.00e-04 cm/s
Thermodynamic factor A: 1.9641
Chemical diffusivity D: 5.892e-06 cm2/s
Exchange rate R_ex: 4.364e-04 mol/(m2 s)
Penetration depth l: 6.068 um; L/l = 4.944
Gerischer time t_G: 0.1000 s
Gerischer resistance R_G: 1.6409e-05 ohm m2 = 0.1641 ohm cm2
Capacitance t_G/R_G: 0.6094 F/cm2
Arc peak frequency sqrt(3)/(2 pi t_G): 2.757 Hz
Spectrum: f in Hz, Re Z and -Im Z in ohm cm2, phase in degrees
  law   f=   0.1  0.16385  0.00514  -1.80
  law   f=   1.0  0.14509  0.04180  -16.07
  law   f=  10.0  0.04948  0.04223  -40.48
  law   f= 100.0  0.01475  0.01452  -44.54
  model f=   0.1  0.16387  0.00515  -1.80
  model f=   1.0  0.14509  0.04180  -16.07
  model f=  10.0  0.04949  0.04222  -40.47
Largest relative error, thick electrode: 3.4e-04
Largest relative error, coth law at 2 um: 1.9e-06
Model arc peak, thick: omega t_G = 1.7318, height/R(0) = 0.3535
Model arc peak, thin: omega t_G = 1.0005, height/R(0) = 0.4829
Thin electrode dc resistance: 0.5158 ohm cm2
Changed A = 3.8720 (g = 0.5), same DV and R_ex:
  dc resistance ratio 1.00000; time ratio 0.5072
Current step: t/t_G, model eta/(i R_G), erf law
  0.05  0.24824  0.24817
  0.20  0.47295  0.47291
  1.00  0.84268  0.84270
  3.00  0.98566  0.98569
Rod: k r/D = 3.39e-04, error of 1D law 4.2e-05
Rod: k r/D = 1.0, error of 1D law 7.34 %
Finite-thickness correction at dc: 0.0102 %
Gas inputs: pore radius 0.1 um, D 1.5 cm2/s, O2 share 0.21
Pore-gas resistance, upper estimate: 5.03e-04 ohm cm2 = 0.306 % of R_G
Electronic conductivity of solid: 300 S/cm
Electronic resistance: 3.20e-05 ohm cm2 = 0.0195 % of R_G
Depth equals skeleton radius at 1465 Hz; |Z| = 0.00541 ohm cm2
Double layer 100 uF/cm2: current share there 0.50 %
At -0.2 A/cm2: eta = -28.59 mV, linear law -32.82 mV
  vacancies per formula unit in first cell: 0.0412
ALL CHECKS PASSED
```
